# Born mobility with completely screened impurities in a fourfold-degenerate layer: verification in Python

```python
"""Complete-screening Born mobility of a two-dimensional electron gas.
Result under test: mu = e g^2 / (4 pi^2 hbar n_i), with g the spin-valley
degeneracy and n_i the density of singly charged impurities.
Assumptions: parabolic band, T = 0, q_TF >> 2 k_F, no intervalley scattering.
Units inside: nm, eV; mobility in cm2/(V s). U(q) has units eV nm2.
The example uses rough typical parameters of monolayer MoS2 on SiO2.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import expit, jv, jvp, yv, yvp

HB2_M0 = sc.hbar**2 / sc.m_e / sc.e * 1e18       # hbar^2/m0, eV nm2
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9   # e^2/(4 pi eps0), eV nm
KB = sc.k / sc.e                                # eV/K
E_HBAR = sc.e / sc.hbar                         # 1/(V s)
NM2_CM2 = 1e-14

g = 4
mass = 0.5
n = 0.1             # carriers per nm2
n_i = 0.01          # impurities per nm2
eps_oxide, eps_top = 3.9, 1.0
kappa = (eps_oxide + eps_top) / 2
r_layer = 4.0       # layer polarizability length, nm
depth = 0.5         # impurity depth below the layer, nm
split = 0.003       # spin splitting, eV
lattice = 0.316     # nm
stiffness = 130.0   # two-dimensional elastic modulus, N/m
sound = 6500.0      # m/s
deformation = 3.0   # acoustic deformation potential, eV
optical = 0.048     # optical phonon energy, eV

NODES, WEIGHTS = np.polynomial.legendre.leggauss(120)
UNIT_X, UNIT_W = (NODES + 1) / 2, WEIGHTS / 2
THETA = np.pi * UNIT_X


def dos(m):
    return g * m / (2 * np.pi * HB2_M0)


def chemical_potential(temp, m):
    kt, ef = KB * temp, n / dos(m)
    return ef + kt * np.log(-np.expm1(-ef / kt))


def polarizability(q, temp, m):
    """Static thermal response as an average of zero-temperature ones."""
    q = np.asarray(q, float)
    kt, mu = KB * temp, chemical_potential(temp, m)
    quarter = HB2_M0 * q**2 / (8 * m)
    low = np.minimum(max(0.0, mu - 40 * kt), quarter)
    high = np.minimum(quarter, mu + 40 * kt)
    high = np.maximum(high, low)
    s_min = np.sqrt(np.maximum(0, 1 - high / quarter))
    s_max = np.sqrt(np.maximum(0, 1 - low / quarter))
    s = s_min[..., None] + (s_max - s_min)[..., None] * UNIT_X
    energy = quarter[..., None] * (1 - s**2)
    occ = expit((mu - energy) / kt)
    integrand = 2 * quarter[..., None] * s**2 * occ * (1 - occ) / kt
    lost = (s_max - s_min) * (integrand @ UNIT_W)
    return dos(m) * (expit(mu / kt) - lost)


def screened_potential(q, response, kap, r0, d):
    top = 2 * np.pi * COUL * np.exp(-q * d)
    return top / (kap * q + r0 * q**2 + 2 * np.pi * COUL * response)


def born_mobility(temp, m, kap, r0=0.0, d=0.0):
    """Boltzmann average of the golden-rule transport time."""
    kt, mu = KB * temp, chemical_potential(temp, m)
    x0 = max(-mu / kt, -35.0)
    x = x0 + (35.0 - x0) * UNIT_X
    energy = mu + kt * x
    k = np.sqrt(2 * m * energy / HB2_M0)
    q = 2 * k[:, None] * np.sin(THETA / 2)
    pot = screened_potential(q, polarizability(q, temp, m), kap, r0, d)
    angular = (pot**2 * (1 - np.cos(THETA))) @ UNIT_W
    gamma = n_i * m / HB2_M0 * angular
    occ = expit(-x)
    weight = energy * occ * (1 - occ) * (35.0 - x0) * UNIT_W
    mean_time = np.sum(weight / gamma) / (n / dos(m))
    return E_HBAR * HB2_M0 / m * mean_time * NM2_CM2


# Derived result and quantities of the example
D = dos(mass)
kf = np.sqrt(4 * np.pi * n / g)
ef = n / D
qtf = 2 * np.pi * COUL * D / kappa
U = 1 / D
gamma0 = n_i * mass / HB2_M0 * U**2
tau = sc.hbar / (gamma0 * sc.e)
mu_ideal = g**2 / (4 * np.pi**2 * n_i) * E_HBAR * NM2_CM2
kfl = HB2_M0 * kf**2 / (mass * gamma0)
assert abs(kfl / (g * n / (np.pi * n_i)) - 1) < 1e-10
assert abs(sc.e * tau / (mass * sc.m_e) * 1e4 / mu_ideal - 1) < 1e-10

# Full screened-Coulomb integral must reach the limit for any mass
limit_errors = []
for trial_mass in (0.3, 0.8):
    value = born_mobility(0.2, trial_mass, 1e-8)
    limit_errors.append(abs(value / mu_ideal - 1))
assert max(limit_errors) < 0.005
assert abs(mu_ideal - 620) < 10

# Response and density from a direct sum over momentum states
step = 0.015
axis = np.arange(-6, 6, step) + step / 2
kx, ky = np.meshgrid(axis, axis, indexing="ij")
response_errors = []
for temp in (60.0, 300.0):
    kt, mu = KB * temp, chemical_potential(temp, mass)
    scale = HB2_M0 / (2 * mass)
    f0 = expit((mu - scale * (kx**2 + ky**2)) / kt)
    density = g * f0.sum() * step**2 / (4 * np.pi**2)
    assert abs(density / n - 1) < 1e-3
    for q in (0.7 * kf, 2.6 * kf):
        ea = scale * ((kx - q / 2)**2 + ky**2)
        eb = scale * ((kx + q / 2)**2 + ky**2)
        ratio = (expit((mu - ea) / kt) - expit((mu - eb) / kt)) / (eb - ea)
        direct = g * ratio.sum() * step**2 / (4 * np.pi**2)
        formula = float(polarizability(q, temp, mass))
        response_errors.append(abs(direct / formula - 1))
assert max(response_errors) < 2e-3


# Partial waves of an attractive disc; here hbar = mass = 1
def tan_phase(l, k, radius, well):
    inside = np.sqrt(k**2 + well)
    slope = inside * jvp(l, inside * radius) / jv(l, inside * radius)
    a, b = k * radius, k * radius
    top = k * jvp(l, a) - slope * jv(l, a)
    return top / (k * yvp(l, b) - slope * yv(l, b))


def transport_section(k, radius, well):
    angles = np.arange(720) * 2 * np.pi / 720
    amplitude = np.zeros(720, complex)
    for l in range(-3, 4):
        phase = np.arctan(tan_phase(abs(l), k, radius, well))
        amplitude += np.exp(1j * (phase + l * angles)) * np.sin(phase)
    flux = 2 / (np.pi * k) * abs(amplitude)**2
    return np.sum(flux * (1 - np.cos(angles))) * 2 * np.pi / 720


radius = 0.05
weak_u = 1e-3
weak_well = 2 * weak_u / (np.pi * radius**2)
weak_ratio = transport_section(1.0, radius, weak_well) / weak_u**2
assert abs(weak_ratio - 1) < 0.01
weak_phase = np.arctan(tan_phase(0, 1.0, radius, weak_well))
assert abs(weak_phase / (weak_u / 2) - 1) < 0.01
strong_well = brentq(lambda w: tan_phase(0, 1.0, radius, w / radius**2)
                     - np.tan(np.pi / g), 1e-3, 0.5) / radius**2
strong = transport_section(1.0, radius, strong_well)
assert abs(strong / (4 * np.sin(np.pi / g)**2) - 1) < 0.02
mu_swave = E_HBAR / (4 * n_i * np.sin(np.pi / g)**2) * NM2_CM2

# Friedel counting: displacement of radial levels in a large box
h, points, level = 0.02, 5000, 31
r = (np.arange(points) + 0.5) * h
off = -np.arange(1, points) / (h * np.sqrt(r[:-1] * r[1:]))
diag = np.full(points, 2 / h**2)
wave_numbers = []
for well in (0.0, 4.0):
    e = eigh_tridiagonal(diag - well * (r < 0.5), off, eigvals_only=True,
                         select="i", select_range=(level, level))
    wave_numbers.append(np.sqrt(e[0]))
box_phase = (wave_numbers[0] - wave_numbers[1]) * (points + 0.5) * h
match_phase = np.arctan(tan_phase(0, wave_numbers[1], 0.5, 4.0))
assert match_phase > 0.3 and abs(box_phase - match_phase) < 0.015

# Poisson equation for a charge in oxide below a responding sheet
h, half, q = 0.01, 1500, 1.0
faces = (np.arange(2 * half + 2) - half - 0.5) * h
eps = np.where(faces < 0, eps_oxide, eps_top)
band = np.zeros((3, 2 * half + 1))
band[0, 1:] = -eps[1:-1] / h**2
band[2, :-1] = -eps[1:-1] / h**2
band[1] = (eps[:-1] + eps[1:]) * (1 / h**2 + q**2 / 2)
band[1, half] += (4 * np.pi * COUL * D + 2 * r_layer * q**2) / h
source = np.zeros(2 * half + 1)
source[half - round(depth / h)] = 4 * np.pi * COUL / h
poisson = solve_banded((1, 1), band, source)[half]
sheet = screened_potential(q, D, kappa, r_layer, depth)
assert abs(poisson / sheet - 1) < 0.003

# Effects left out of the ideal result
cold, warm = 10.0, 300.0
mu_finite = born_mobility(cold, mass, kappa)
mu_layer = born_mobility(cold, mass, kappa, r_layer)
mu_remote = born_mobility(cold, mass, kappa, r_layer, depth)
mu_finite_warm = born_mobility(warm, mass, kappa)
mu_remote_warm = born_mobility(warm, mass, kappa, r_layer, depth)
assert mu_ideal < mu_finite < mu_layer < mu_remote


def split_factor(delta):
    """T = 0 mobility change, complete screening, two split spin pairs."""
    fermi = np.array([ef + delta / 2, ef - delta / 2])
    angles = (np.arange(20000) + 0.5) * np.pi / 20000
    total = 0.0
    for energy in fermi:
        transfer = energy * np.sin(angles / 2)**2
        response = np.zeros_like(angles)
        for other in fermi:
            root = np.sqrt(np.maximum(0, 1 - other / transfer))
            response += 0.5 * (1 - root)
        rate = np.mean((1 - np.cos(angles)) / response**2)
        total += energy / fermi.sum() / rate
    return total


assert abs(split_factor(1e-7) - 1) < 1e-3
mu_split = mu_ideal * split_factor(split)
n_split = D / 2 * split


def phonon_mobility(temp):
    """Quasi-elastic acoustic rate at k_F, no Pauli reduction."""
    q = 2 * kf * np.sin(THETA / 2)
    quantum = sc.hbar * sound * q * 1e9 / sc.e
    modulus = stiffness / sc.e * 1e-18
    matrix = deformation**2 * quantum / (2 * modulus)
    matrix = matrix / np.tanh(quantum / (2 * KB * temp))
    gamma = mass / HB2_M0 * np.sum(matrix * (1 - np.cos(THETA)) * UNIT_W)
    return E_HBAR * HB2_M0 / mass / gamma * NM2_CM2


mu_ac_cold, mu_ac_warm = phonon_mobility(cold), phonon_mobility(warm)
classical = (sc.e * sc.hbar**3 * stiffness / ((mass * sc.m_e)**2
             * (deformation * sc.e)**2 * sc.k * warm) * 1e4)
assert abs(mu_ac_warm / classical - 1) < 0.01
q_valley = 4 * np.pi / (3 * lattice)
pots = [screened_potential(q, float(polarizability(q, cold, mass)),
                           kappa, r_layer, depth)
        for q in (q_valley, np.sqrt(2) * kf)]
intervalley = (pots[0] / pots[1])**2
assert intervalley < 0.01

print("Rough MoS2/SiO2 parameters; mobilities in cm2/(V s)")
print(f"degeneracy g = {g}; mass = {mass} m0")
print(f"carrier density = {n*1e14:.1e} cm^-2")
print(f"impurity density = {n_i*1e14:.1e} cm^-2")
print(f"oxide and top dielectric constants = {eps_oxide}, {eps_top}")
print(f"mean dielectric constant = {kappa:.2f}")
print(f"e/hbar = {E_HBAR:.5e} 1/(V s)")
print(f"g^2/(4 pi^2) = {g**2/(4*np.pi**2):.5f}")
print(f"density of states D = {D:.4f} 1/(eV nm2)")
print(f"Fermi energy = {ef*1e3:.2f} meV")
print(f"Fermi wave number = {kf:.4f} 1/nm")
print(f"screening wave number = {qtf:.2f} 1/nm")
print(f"2 k_F/q_TF = {2*kf/qtf:.4f}")
print(f"completely screened |U| = {U:.4f} eV nm2")
print(f"transport time = {tau*1e12:.4f} ps")
print(f"k_F times mean free path = {kfl:.2f}")
print(f"IDEAL BORN MOBILITY = {mu_ideal:.1f} cm2/(V s)")
print(f"ideal Born mobility = {mu_ideal*1e-4:.5f} m2/(V s)")
print(f"s-wave phase pi/g = {np.pi/g:.4f} rad")
print(f"unitary s-wave estimate = {mu_swave:.1f}")
print(f"unitary/Born mobility ratio = {mu_swave/mu_ideal:.4f}")
print(f"finite screening, 10 K = {mu_finite:.1f}")
print(f"layer polarizability length = {r_layer:.1f} nm")
print(f"plus layer polarizability, 10 K = {mu_layer:.1f}")
print(f"impurity depth = {depth:.1f} nm")
print(f"plus impurity depth, 10 K = {mu_remote:.1f}")
print(f"thermal energy, 10 K and 300 K = {KB*cold*1e3:.3f}, "
      f"{KB*warm*1e3:.2f} meV")
print(f"finite screening only, 300 K = {mu_finite_warm:.1f}")
print(f"layer and depth included, 300 K = {mu_remote_warm:.1f}")
print(f"spin splitting = {split*1e3:.1f} meV")
print(f"density to fill upper spin pair = {n_split*1e14:.2e} cm^-2")
print(f"ideal mobility with splitting, 0 K = {mu_split:.1f}")
print(f"lattice constant = {lattice:.3f} nm")
print(f"intervalley wave number = {q_valley:.2f} 1/nm")
print(f"remote inter/intravalley strength = {intervalley:.1e}")
print(f"elastic modulus = {stiffness:.0f} N/m; sound = {sound:.0f} m/s")
print(f"acoustic deformation potential = {deformation:.1f} eV")
print(f"acoustic mobility lower estimate, 10 K = {mu_ac_cold:.0f}")
print(f"acoustic-only mobility estimate, 300 K = {mu_ac_warm:.0f}")
print(f"optical phonon energy = {optical*1e3:.0f} meV")
print(f"optical occupation, 10 K = {1/np.expm1(optical/KB/cold):.1e}")
print(f"optical occupation, 300 K = {1/np.expm1(optical/KB/warm):.3f}")
print(f"test: largest limit error = {max(limit_errors):.1e}")
print(f"test: largest response error = {max(response_errors):.1e}")
print(f"test: weak-disc/golden-rule rate = {weak_ratio:.5f}")
print(f"test: box and matching phases = {box_phase:.4f}, "
      f"{match_phase:.4f} rad")
print(f"test: Poisson/formula potential = {poisson/sheet:.5f}")
print("verified")
```

Running it gives:

```
Rough MoS2/SiO2 parameters; mobilities in cm2/(V s)
degeneracy g = 4; mass = 0.5 m0
carrier density = 1.0e+13 cm^-2
impurity density = 1.0e+12 cm^-2
oxide and top dielectric constants = 3.9, 1.0
mean dielectric constant = 2.45
e/hbar = 1.51927e+15 1/(V s)
g^2/(4 pi^2) = 0.40528
density of states D = 4.1773 1/(eV nm2)
Fermi energy = 23.94 meV
Fermi wave number = 0.5605 1/nm
screening wave number = 15.43 1/nm
2 k_F/q_TF = 0.0727
completely screened |U| = 0.2394 eV nm2
transport time = 0.1750 ps
k_F times mean free path = 12.73
IDEAL BORN MOBILITY = 615.7 cm2/(V s)
ideal Born mobility = 0.06157 m2/(V s)
s-wave phase pi/g = 0.7854 rad
unitary s-wave estimate = 759.6
unitary/Born mobility ratio = 1.2337
finite screening, 10 K = 642.7
layer polarizability length = 4.0 nm
plus layer polarizability, 10 K = 776.0
impurity depth = 0.5 nm
plus impurity depth, 10 K = 1955.3
thermal energy, 10 K and 300 K = 0.862, 25.85 meV
finite screening only, 300 K = 121.3
layer and depth included, 300 K = 1447.3
spin splitting = 3.0 meV
density to fill upper spin pair = 6.27e+11 cm^-2
ideal mobility with splitting, 0 K = 572.9
lattice constant = 0.316 nm
intervalley wave number = 13.26 1/nm
remote inter/intravalley strength = 1.3e-08
elastic modulus = 130 N/m; sound = 6500 m/s
acoustic deformation potential = 3.0 eV
acoustic mobility lower estimate, 10 K = 15244
acoustic-only mobility estimate, 300 K = 1228
optical phonon energy = 48 meV
optical occupation, 10 K = 6.4e-25
optical occupation, 300 K = 0.185
test: largest limit error = 2.4e-03
test: largest response error = 4.5e-14
test: weak-disc/golden-rule rate = 1.00026
test: box and matching phases = 0.9720, 0.9718 rad
test: Poisson/formula potential = 1.00000
verified
```
